# Dirac Current: Continuity Equation and the Light-Speed Bound on Local Flow: a program that tests the result

```python
"""
Result under test: for the Dirac equation
    i hbar d(psi)/dt = [c alpha.(p - qA) + beta m c^2 + V] psi
the density rho = psi^dagger psi and current j = c psi^dagger alpha psi obey
    d(rho)/dt + div j = 0   and   |j| <= c rho,
with the exact gap rho^2 - |j/c|^2 = 4 |R^dagger L|^2, where
psi = (phi, chi), R = (phi + chi)/sqrt2, L = (phi - chi)/sqrt2.
(c rho, j) transforms as a four-vector, provided that the potentials
(V/c, qA) transform as a four-vector too.
Rydberg atomic units: hbar = 1, m = 1/2, c = 2/(fine-structure constant),
length in bohr, energy in Ry, time in hbar/Ry.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm

rng = np.random.default_rng(7)
mass = 0.5
c = 2.0 / const.fine_structure
rest_energy = mass * c**2

# Unit check: the Rydberg unit of velocity times c must be the SI value.
bohr_si = const.physical_constants["Bohr radius"][0]
rydberg_si = const.Rydberg * const.h * const.c
velocity_unit_si = bohr_si * rydberg_si / const.hbar
assert abs(c * velocity_unit_si / const.c - 1) < 1e-8

sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
alpha = np.array([np.kron([[0, 1], [1, 0]], s) for s in sigma])
beta = np.diag([1.0, 1.0, -1.0, -1.0]).astype(complex)
matrices = [*alpha, beta]
for a in range(4):
    for b in range(4):
        anti = matrices[a] @ matrices[b] + matrices[b] @ matrices[a]
        assert np.allclose(anti, 2 * (a == b) * np.eye(4))


def density(psi):
    return np.sum(np.abs(psi)**2, axis=-1)


def current_over_c(psi):
    return np.einsum("...a,iab,...b->...i", psi.conj(), alpha, psi).real


def random_spinors(count):
    return rng.normal(size=(count, 4)) + 1j * rng.normal(size=(count, 4))


def random_direction():
    n = rng.normal(size=3)
    return n / np.linalg.norm(n)


# ---- Continuity in three dimensions, with scalar and vector potentials ----
constant_part = random_spinors(1)[0]
linear_part = random_spinors(3)
wave_vectors = rng.normal(size=(4, 3))


def smooth_field(r):
    phase = np.exp(1j * wave_vectors @ r)
    return (constant_part + r @ linear_part) * phase * np.exp(-0.5 * r @ r)


def scalar_potential(r):
    return 5000.0 * np.cos(r[0] + 2 * r[1] - r[2])


def charge_times_vector_potential(r):
    return 50.0 * np.array([np.sin(r[1]), r[0] * r[2], np.cos(r[0])])


step = 1e-4
worst_continuity = 0.0
worst_absorption = 0.0
for _ in range(20):
    r = rng.uniform(-1, 1, size=3)
    psi = smooth_field(r)
    h_psi = rest_energy * beta @ psi + scalar_potential(r) * psi
    qA = charge_times_vector_potential(r)
    divergence = 0.0
    for i in range(3):
        shift = step * np.eye(3)[i]
        plus, minus = smooth_field(r + shift), smooth_field(r - shift)
        gradient = (plus - minus) / (2 * step)
        h_psi = h_psi + c * alpha[i] @ (-1j * gradient - qA[i] * psi)
        divergence += c * (current_over_c(plus)[i]
                           - current_over_c(minus)[i]) / (2 * step)
    rate = 2 * np.real(np.vdot(psi, -1j * h_psi))
    scale = c * density(psi)
    worst_continuity = max(worst_continuity, abs(rate + divergence) / scale)
    # Complex potential V - iW: probability must be lost at the rate 2 W rho.
    W = 300.0
    lossy_rate = 2 * np.real(np.vdot(psi, -1j * (h_psi - 1j * W * psi)))
    residual = lossy_rate + divergence + 2 * W * density(psi)
    worst_absorption = max(worst_absorption, abs(residual) / scale)
# Central differences leave errors of order step^2 times third derivatives.
assert worst_continuity < 1e-5
assert worst_absorption < 1e-5

# ---- Speed bound and exact gap for generic spinors ----
sample = random_spinors(50000)
rho = density(sample)
j_c = current_over_c(sample)
speed_ratio = np.linalg.norm(j_c, axis=1) / rho
assert speed_ratio.max() <= 1 + 1e-12
phi, chi = sample[:, :2], sample[:, 2:]
R, L = (phi + chi) / np.sqrt(2), (phi - chi) / np.sqrt(2)
gap = rho**2 - np.sum(j_c**2, axis=1)
overlap = np.sum(R.conj() * L, axis=1)
scalar = np.einsum("na,ab,nb->n", sample.conj(), beta, sample).real
pseudoscalar = 2 * np.sum(phi.conj() * chi, axis=1).imag
assert np.max(np.abs(gap - 4 * np.abs(overlap)**2) / rho**2) < 1e-12
assert np.max(np.abs(gap - scalar**2 - pseudoscalar**2) / rho**2) < 1e-12
spin_R = np.einsum("na,iab,nb->ni", R.conj(), sigma, R).real
spin_L = np.einsum("na,iab,nb->ni", L.conj(), sigma, L).real
assert np.allclose(j_c, spin_R - spin_L)

# ---- Equality: eigenvectors of alpha.n, and orthogonal R and L ----
for _ in range(20):
    n = random_direction()
    values, vectors = np.linalg.eigh(np.einsum("i,iab->ab", n, alpha))
    assert np.allclose(values, [-1, -1, 1, 1])
    mix = vectors[:, 2:] @ (rng.normal(size=2) + 1j * rng.normal(size=2))
    assert np.allclose(current_over_c(mix), density(mix) * n)
    right = rng.normal(size=2) + 1j * rng.normal(size=2)
    left = rng.normal() * np.array([-right[1].conj(), right[0].conj()])
    lightlike = np.concatenate([right + left, right - left]) / np.sqrt(2)
    flow = current_over_c(lightlike)
    assert np.isclose(np.linalg.norm(flow), density(lightlike))
    direction = flow / np.linalg.norm(flow)
    image = np.einsum("i,iab,b->a", direction, alpha, lightlike)
    assert np.allclose(image, lightlike)


# ---- Four-vector character under boosts and rotations ----
def boost_four_vector(time_part, space_part, n, eta):
    along = space_part @ n
    new_time = np.cosh(eta) * time_part - np.sinh(eta) * along
    new_along = np.cosh(eta) * along - np.sinh(eta) * time_part
    return new_time, space_part + (new_along - along) * n


def free_hamiltonian(p):
    return c * np.einsum("i,iab->ab", p, alpha) + rest_energy * beta


spin = np.array([np.kron(np.eye(2), s) for s in sigma])
for _ in range(20):
    n, eta = random_direction(), rng.uniform(-2, 2)
    boost = expm(-0.5 * eta * np.einsum("i,iab->ab", n, alpha))
    psi = random_spinors(1)[0]
    expected = boost_four_vector(density(psi), current_over_c(psi), n, eta)
    assert np.isclose(density(boost @ psi), expected[0])
    assert np.allclose(current_over_c(boost @ psi), expected[1])
    # A boosted plane wave must solve the equation at the boosted momentum.
    p = mass * c * rng.normal(size=3)
    energies, states = np.linalg.eigh(free_hamiltonian(p))
    new_E_c, new_p = boost_four_vector(energies[3] / c, p, n, eta)
    moved = boost @ states[:, 3]
    error = free_hamiltonian(new_p) @ moved - c * new_E_c * moved
    assert np.linalg.norm(error) < 1e-9 * c * new_E_c * np.linalg.norm(moved)
    # A rotation by angle eta about n keeps rho and rotates j.
    turn = expm(-0.5j * eta * np.einsum("i,iab->ab", n, spin))
    cross = np.array([[0, -n[2], n[1]], [n[2], 0, -n[0]], [-n[1], n[0], 0]])
    assert np.isclose(density(turn @ psi), density(psi))
    assert np.allclose(current_over_c(turn @ psi),
                       expm(eta * cross) @ current_over_c(psi))

# ---- Worked example: two positive-energy waves moving along +z ----
p1, p2 = 0.75 * mass * c, 4.0 / 3.0 * mass * c
z_axis = np.array([0.0, 0.0, 1.0])


def positive_wave(p):
    energy = np.sqrt((c * p)**2 + rest_energy**2)
    h = free_hamiltonian(p * z_axis)
    u = (h + energy * np.eye(4))[:, 0]
    u = u / np.linalg.norm(u)
    assert np.linalg.norm(h @ u - energy * u) < 1e-10 * energy
    return energy, u


E1, u1 = positive_wave(p1)
E2, u2 = positive_wave(p2)
v1, v2 = current_over_c(u1)[2], current_over_c(u2)[2]
assert np.isclose(v1, c * p1 / E1) and np.isclose(v2, c * p2 / E2)
delta_p, delta_E = p2 - p1, E2 - E1
wavelength, period = 2 * np.pi / delta_p, 2 * np.pi / delta_E
amplitude = np.sqrt(2.0)


def wave(z, t, second=amplitude):
    z, t = np.broadcast_arrays(np.asarray(z, float), np.asarray(t, float))
    first_phase = np.exp(1j * (p1 * z - E1 * t))[..., None]
    second_phase = np.exp(1j * (p2 * z - E2 * t))[..., None]
    return first_phase * u1 + second * second_phase * u2


def rho_at(z, t):
    return density(wave(z, t))


def j_at(z, t):
    return c * current_over_c(wave(z, t))[..., 2]


grid = np.linspace(0, wavelength, 4001)
for t in (0.0, 0.31 * period):
    theta = delta_p * grid - delta_E * t
    assert np.allclose(rho_at(grid, t), 3 + 2.8 * np.cos(theta))
    assert np.allclose(j_at(grid, t) / c, 2.2 + 2 * np.cos(theta))
    assert np.allclose(current_over_c(wave(grid, t))[:, :2], 0)
local_speed = j_at(grid, 0.0) / (c * rho_at(grid, 0.0))
fastest = int(np.argmax(local_speed))
assert np.max(np.abs(local_speed)) <= 1 + 1e-12
assert fastest == 2000 and abs(local_speed[fastest] - 1) < 1e-10
assert np.argmin(rho_at(grid, 0.0)) == fastest

z_quarter = wavelength / 4
dt, dz = 1e-4 * period, 1e-4 * wavelength
density_rate = (rho_at(z_quarter, dt) - rho_at(z_quarter, -dt)) / (2 * dt)
inflow_rate = -(j_at(z_quarter + dz, 0) - j_at(z_quarter - dz, 0)) / (2 * dz)
assert abs(density_rate / inflow_rate - 1) < 1e-6

# Finite balance: interval [0, wavelength/2], time from 0 to period/4.
nodes, weights = np.polynomial.legendre.leggauss(40)
z_end, t_end = wavelength / 2, period / 4
z_nodes, t_nodes = z_end * (nodes + 1) / 2, t_end * (nodes + 1) / 2
content_start = z_end / 2 * np.sum(weights * rho_at(z_nodes, 0.0))
content_end = z_end / 2 * np.sum(weights * rho_at(z_nodes, t_end))
flux_in = t_end / 2 * np.sum(weights * j_at(0.0, t_nodes))
flux_out = t_end / 2 * np.sum(weights * j_at(z_end, t_nodes))
content_change = content_end - content_start
assert abs(content_change - (flux_in - flux_out)) < 1e-10 * content_start

equal_wave = wave(wavelength / 2, 0.0, second=1.0)
equal_density = density(equal_wave)
equal_speed = current_over_c(equal_wave)[2] / equal_density
assert -1 < equal_speed < 0
equal_grid = wave(grid, 0.0, second=1.0)
equal_ratios = current_over_c(equal_grid)[:, 2] / density(equal_grid)
assert np.max(np.abs(equal_ratios)) < 1
assert np.argmin(density(equal_grid)) == 2000

print("Rydberg atomic units; n0 = density of wave 1 alone")
print(f"speed of light c = {c:.4f} bohr Ry/hbar")
print(f"c converted to SI = {c * velocity_unit_si:.6e} m/s")
print(f"rest energy m c^2 = {rest_energy:.2f} Ry")
print(f"momentum p1 = {p1:.4f} hbar/bohr")
print(f"momentum p2 = {p2:.4f} hbar/bohr")
print(f"energy E1 = {E1:.2f} Ry")
print(f"energy E2 = {E2:.2f} Ry")
print(f"velocity of wave 1 alone = {v1:.4f} c")
print(f"velocity of wave 2 alone = {v2:.4f} c")
print(f"upper, lower component of u1 = {u1[0].real:.6f}, {u1[2].real:.6f}")
print(f"upper, lower component of u2 = {u2[0].real:.6f}, {u2[2].real:.6f}")
print(f"amplitude ratio wave 2 / wave 1 = {amplitude:.6f}")
print(f"momentum difference = {delta_p:.4f} hbar/bohr")
print(f"energy difference = {delta_E:.2f} Ry")
print(f"spatial period of density = {wavelength:.6f} bohr")
print(f"time period of density = {period:.6e} hbar/Ry")
print(f"speed of the density pattern = {delta_E / delta_p / c:.6f} c")
for degrees, z in ((0, 0.0), (90, z_quarter), (180, wavelength / 2)):
    d, flow = rho_at(z, 0.0), j_at(z, 0.0) / c
    print(f"theta {degrees} deg: density = {d:.4f} n0")
    print(f"theta {degrees} deg: current = {flow:.4f} n0 c")
    print(f"theta {degrees} deg: flow velocity = {flow / d:.6f} c")
    print(f"theta {degrees} deg: rho^2-(j/c)^2 = {abs(d**2-flow**2):.4f} n0^2")
print(f"theta 90 deg: d(rho)/dt = {density_rate:.2f} n0 Ry/hbar")
print(f"theta 90 deg: -dj/dz = {inflow_rate:.2f} n0 Ry/hbar")
print("interval: half a spatial period; time: quarter of a time period")
print(f"content at start = {content_start:.6f} n0 bohr")
print(f"content at end = {content_end:.6f} n0 bohr")
print(f"change of content = {content_change:.6f} n0 bohr")
print(f"inflow through left end = {flux_in:.6f} n0 bohr")
print(f"outflow through right end = {flux_out:.6f} n0 bohr")
print(f"equal amplitudes, minimum density = {equal_density:.6f} n0")
print(f"equal amplitudes, flow velocity there = {equal_speed:.6f} c")
print(f"random spinors tested = {len(sample)}")
print(f"largest |j|/(c rho) among them = {speed_ratio.max():.6f}")
print("OK")
```

It prints:

```
Rydberg atomic units; n0 = density of wave 1 alone
speed of light c = 274.0720 bohr Ry/hbar
c converted to SI = 2.997925e+08 m/s
rest energy m c^2 = 37557.73 Ry
momentum p1 = 102.7770 hbar/bohr
momentum p2 = 182.7147 hbar/bohr
energy E1 = 46947.16 Ry
energy E2 = 62596.22 Ry
velocity of wave 1 alone = 0.6000 c
velocity of wave 2 alone = 0.8000 c
upper, lower component of u1 = 0.948683, 0.316228
upper, lower component of u2 = 0.894427, 0.447214
amplitude ratio wave 2 / wave 1 = 1.414214
momentum difference = 79.9377 hbar/bohr
energy difference = 15649.05 Ry
spatial period of density = 0.078601 bohr
time period of density = 4.015058e-04 hbar/Ry
speed of the density pattern = 0.714286 c
theta 0 deg: density = 5.8000 n0
theta 0 deg: current = 4.2000 n0 c
theta 0 deg: flow velocity = 0.724138 c
theta 0 deg: rho^2-(j/c)^2 = 16.0000 n0^2
theta 90 deg: density = 3.0000 n0
theta 90 deg: current = 2.2000 n0 c
theta 90 deg: flow velocity = 0.733333 c
theta 90 deg: rho^2-(j/c)^2 = 4.1600 n0^2
theta 180 deg: density = 0.2000 n0
theta 180 deg: current = 0.2000 n0 c
theta 180 deg: flow velocity = 1.000000 c
theta 180 deg: rho^2-(j/c)^2 = 0.0000 n0^2
theta 90 deg: d(rho)/dt = 43817.35 n0 Ry/hbar
theta 90 deg: -dj/dz = 43817.35 n0 Ry/hbar
interval: half a spatial period; time: quarter of a time period
content at start = 0.117902 n0 bohr
content at end = 0.187956 n0 bohr
change of content = 0.070055 n0 bohr
inflow through left end = 0.095550 n0 bohr
outflow through right end = 0.025496 n0 bohr
equal amplitudes, minimum density = 0.020101 n0
equal amplitudes, flow velocity there = -0.707107 c
random spinors tested = 50000
largest |j|/(c rho) among them = 0.999996
OK
```
